# The apparent Black exponent of a line near its Blech threshold: verification in Python

```python
# Result under test: if lifetime = C / (j - j_c), the apparent Black exponent
# n = -d ln(lifetime) / d ln(j) equals j / (j - j_c), hence 3 at j = 1.5 j_c.
# j: current density; j_c: Blech threshold; C: constant at fixed temperature.
# Physical model: a void at the cathode (zero stress) grows by atomic drift,
# while the anode yields at a fixed compressive stress. Tension is positive.
# The simulation uses only the local drift law and conservation of atoms.
# Internal units are SI, except the simulated state: MPa, nm and hours.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

charge, boltzmann = sc.e, sc.k
test_temperature = 573.0        # K
use_temperature = 378.0         # K
line_length = 30e-6             # m
resistivity = 5e-8              # ohm m, at the test temperature
effective_charge = 1.0          # magnitude, in elementary charges
atomic_volume = 0.012e-27       # m^3
yield_stress = 200e6            # Pa, compressive limit at the anode
modulus = 20e9                  # Pa, effective modulus of the confined line
diffusivity = 300e-18           # m^2/s, at the test temperature
activation_energy = 0.9         # eV
critical_void = 1000e-9         # m
nucleation_stress = 40e6        # Pa, tensile
metal_thickness = 200e-9        # m
dielectric_thickness = 1000e-9  # m
dielectric_conductivity = 1.0   # W/(m K)

thermal_energy = boltzmann * test_temperature
threshold = atomic_volume * yield_stress / (
    effective_charge * charge * resistivity * line_length)
working_current = 1.5 * threshold


def drift_velocity(current, length=line_length, temperature=test_temperature):
    """Steady drift velocity; resistivity is taken proportional to temperature."""
    arrhenius = np.exp(-activation_energy * charge / boltzmann
                       * (1 / temperature - 1 / test_temperature))
    rho = resistivity * temperature / test_temperature
    force = (effective_charge * charge * rho * current
             - atomic_volume * yield_stress / length)
    return diffusivity * arrhenius * force / (boltzmann * temperature)


def simple_life(current):
    return critical_void / drift_velocity(current) / 3600


def apparent_exponent(life, current, step=0.005):
    upper = life(current * np.exp(step))
    lower = life(current * np.exp(-step))
    return -(np.log(upper) - np.log(lower)) / (2 * step)


# Discretized line: stresses at the nodes, drift velocities between them.
intervals = 100
spacing = line_length / intervals


def rates(state, current, void_open, anode_yields):
    stress = state[:-1] * 1e6
    velocity = diffusivity / thermal_energy * (
        effective_charge * charge * resistivity * current
        + atomic_volume * np.diff(stress) / spacing)
    change = np.zeros(intervals + 1)
    change[1:-1] = modulus * np.diff(velocity) / spacing
    if not void_open:
        change[0] = 2 * modulus * velocity[0] / spacing
    if not anode_yields:
        change[-1] = -2 * modulus * velocity[-1] / spacing
    growth = velocity[0] if void_open else 0.0
    return np.append(change * 3600 / 1e6, growth * 3600 * 1e9)


def run_stage(current, state, void_open, anode_yields, stop, hours):
    def event(time, y):
        return stop(y)
    event.terminal = True
    solution = solve_ivp(
        lambda time, y: rates(y, current, void_open, anode_yields),
        (0, hours), state, method="LSODA", events=event,
        rtol=1e-8, atol=1e-8, max_step=20.0)
    assert solution.success
    if solution.t_events[0].size:
        return solution.t_events[0][0], solution.y_events[0][0].copy()
    return np.inf, solution.y[:, -1].copy()


def simulate_line(current):
    """Return failure time (h), final drift (nm/h) and final void length (nm)."""
    start = np.zeros(intervals + 2)
    filling, state = run_stage(current, start, True, False,
                               lambda y: y[-2] + yield_stress / 1e6, 1000)
    if np.isinf(filling):
        return np.inf, rates(state, current, True, False)[-1], state[-1]
    state[-2] = -yield_stress / 1e6
    growing, state = run_stage(current, state, True, True,
                               lambda y: y[-1] - critical_void * 1e9, 5000)
    drift = rates(state, current, True, True)[-1]
    return filling + growing, drift, state[-1]


# Drift law and exponent from simulated void growth at several currents.
ratios = [1.2, 1.5, 2.0, 3.0]
simulated_exponents = []
for ratio in ratios:
    current = ratio * threshold
    simulated_drift = simulate_line(current)[1]
    expected_drift = drift_velocity(current) * 3600 * 1e9
    assert abs(simulated_drift / expected_drift - 1) < 1e-3
    exponent = apparent_exponent(lambda j: 1 / simulate_line(j)[1], current)
    assert abs(exponent - ratio / (ratio - 1)) < 0.01
    simulated_exponents.append(exponent)
working_exponent = simulated_exponents[1]
assert abs(working_exponent - 3) < 0.005

# The exponent falls with ln(j) at the rate n(n - 1), here 6.
curvature_step = 0.01
exponent_slope = (
    apparent_exponent(simple_life, working_current * np.exp(curvature_step))
    - apparent_exponent(simple_life, working_current * np.exp(-curvature_step))
) / (2 * curvature_step)
assert abs(exponent_slope + 6) < 0.03

# Below threshold the void stops growing at a finite length.
low_current = 0.8 * threshold
low_life, low_drift, low_void = simulate_line(low_current)
saturated_void = (effective_charge * charge * resistivity * low_current
                  * line_length**2 / (2 * modulus * atomic_volume) * 1e9)
assert np.isinf(low_life) and abs(low_drift) < 1e-4
assert abs(low_void / saturated_void - 1) < 1e-3
stored_length = yield_stress * line_length / (2 * modulus)
assert stored_length < critical_void

# The threshold evaluated wholly in atomic units agrees with the SI value.
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
current_unit = sc.physical_constants["atomic unit of current"][0] / bohr**2
resistivity_unit = sc.hbar * bohr / charge**2
threshold_atomic = (
    (atomic_volume / bohr**3) * (yield_stress * bohr**3 / hartree)
    / (effective_charge * (resistivity / resistivity_unit)
       * (line_length / bohr)))
assert abs(threshold_atomic * current_unit / threshold - 1) < 1e-6

# Neglected effect: stress build-up before steady drift.
buildup_life = simulate_line(working_current)[0]
buildup_exponent = apparent_exponent(lambda j: simulate_line(j)[0],
                                     working_current)
assert buildup_life < simple_life(working_current)


# Neglected effect: the growing void shortens the line.
def shortening_life(current):
    return quad(lambda void: 1e9 / (drift_velocity(
        current, line_length - void * 1e-9) * 1e9),
        0, critical_void * 1e9)[0] * 1e-9 / 3600


shortened = shortening_life(working_current)
shortening_exponent = apparent_exponent(shortening_life, working_current)
assert shortened > simple_life(working_current)


# Neglected effect: Joule heating, bounded by purely vertical heat flow.
# The bound holds only for intact metal: beside a long void the liner carries
# the current and can heat far more.
def temperature_rise(current):
    return (current**2 * resistivity * metal_thickness
            * dielectric_thickness / dielectric_conductivity)


def heated_life(current):
    temperature = test_temperature + temperature_rise(current)
    return critical_void / drift_velocity(
        current, temperature=temperature) / 3600


heating_exponent = apparent_exponent(heated_life, working_current)
assert heated_life(working_current) < simple_life(working_current)


# Neglected effect: time to nucleate a void at a blocked cathode.
# Simply adding it to the lifetime overstates the delay, because the tension
# stored meanwhile is released into the void once it opens.
def nucleation_time(current):
    return run_stage(current, np.zeros(intervals + 2), False, False,
                     lambda y: y[0] - nucleation_stress / 1e6, 100)[0]


stress_diffusivity = diffusivity * modulus * atomic_volume / thermal_energy
stress_gradient = (effective_charge * charge * resistivity * working_current
                   / atomic_volume)
square_root_time = (np.pi / (4 * stress_diffusivity)
                    * (nucleation_stress / stress_gradient)**2 / 3600)
nucleation = nucleation_time(working_current)
assert abs(nucleation / square_root_time - 1) < 0.02
nucleation_exponent = apparent_exponent(
    lambda j: simple_life(j) + nucleation_time(j), working_current)

# Threshold error, finite fitting range, use temperature and extrapolation.
exponent_low_threshold = apparent_exponent(
    lambda j: 1 / (j - 0.9 * threshold), working_current)
exponent_high_threshold = apparent_exponent(
    lambda j: 1 / (j - 1.1 * threshold), working_current)
fit_ratios = np.array([1.25, 1.5, 1.75])
fitted_exponent = -np.polyfit(
    np.log(fit_ratios), np.log(simple_life(fit_ratios * threshold)), 1)[0]
use_threshold = threshold * test_temperature / use_temperature
assert abs(drift_velocity(use_threshold, temperature=use_temperature)) < (
    1e-10 * drift_velocity(working_current))


def power_law_life(current):
    return simple_life(working_current) * (working_current / current)**3


scan = np.linspace(1.01, 10, 500) * threshold
assert np.all(power_law_life(scan) <= simple_life(scan) * (1 + 1e-12))

to_engineering = 1e-10          # A/m^2 to MA/cm^2
force_scale = 1e6 * 1e-9 / charge  # N to micro-eV/nm
wind_force = effective_charge * charge * resistivity * working_current
back_force = atomic_volume * yield_stress / line_length


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Test temperature", test_temperature, "K")
show("Line length", line_length * 1e6, "um")
show("Resistivity at test temperature", resistivity * 1e8, "uohm cm")
show("Effective charge magnitude", effective_charge, "e")
show("Atomic volume", atomic_volume * 1e27, "nm^3")
show("Anode yield stress", yield_stress / 1e6, "MPa")
show("Effective modulus", modulus / 1e9, "GPa")
show("Diffusivity at test temperature", diffusivity * 1e18, "nm^2/s")
show("Activation energy", activation_energy, "eV")
show("Critical void length", critical_void * 1e9, "nm")
show("Thermal energy", thermal_energy / charge, "eV")
show("Blech threshold", threshold * to_engineering, "MA/cm^2")
show("Blech threshold, converted", threshold_atomic, "atomic units")
show("Working current density", working_current * to_engineering, "MA/cm^2")
show("Electromigration force", wind_force * force_scale, "ueV/nm")
show("Back-stress force", back_force * force_scale, "ueV/nm")
show("Net force", (wind_force - back_force) * force_scale, "ueV/nm")
show("Drift velocity", drift_velocity(working_current) * 3.6e12, "nm/h")
show("Lifetime from threshold law", simple_life(working_current), "h")
for ratio, exponent in zip(ratios, simulated_exponents):
    print(f"Simulated steady-drift exponent at {ratio:.1f} j_c: {exponent:.3f}")
show("Slope dn/dln(j) at 1.5 j_c", exponent_slope, digits=3)
show("Stored length at threshold", stored_length * 1e9, "nm")
show("Final void length at 0.8 j_c", low_void, "nm")
show("Lifetime with stress build-up", buildup_life, "h")
show("Exponent with stress build-up", buildup_exponent, digits=3)
show("Lifetime with line shortening", shortened, "h")
show("Exponent with line shortening", shortening_exponent, digits=3)
show("Metal thickness", metal_thickness * 1e9, "nm")
show("Dielectric thickness", dielectric_thickness * 1e9, "nm")
show("Dielectric thermal conductivity", dielectric_conductivity, "W/(m K)")
show("Heating bound, intact line", temperature_rise(working_current), "K", 3)
show("Lifetime with that heating", heated_life(working_current), "h")
show("Exponent with that heating", heating_exponent, digits=3)
show("Nucleation stress", nucleation_stress / 1e6, "MPa")
show("Nucleation time, simulated", nucleation, "h", 3)
show("Nucleation time, square-root law", square_root_time, "h", 3)
show("Exponent if nucleation time is simply added", nucleation_exponent)
show("Exponent if threshold is 10% lower", exponent_low_threshold, digits=3)
show("Exponent if threshold is 10% higher", exponent_high_threshold, digits=3)
show("Exponent fitted at 1.25, 1.5, 1.75 j_c", fitted_exponent, digits=3)
show("Use temperature", use_temperature, "K")
show("Threshold at use temperature", use_threshold * to_engineering, "MA/cm^2")
for ratio in (1.1, 3.0):
    current = ratio * threshold
    show(f"Threshold-law lifetime at {ratio:.1f} j_c", simple_life(current), "h")
    show(f"n = 3 extrapolation to {ratio:.1f} j_c", power_law_life(current), "h")
print("all tests passed")
```

Running it gives:

```
Test temperature: 573 K
Line length: 30 um
Resistivity at test temperature: 5 uohm cm
Effective charge magnitude: 1 e
Atomic volume: 0.012 nm^3
Anode yield stress: 200 MPa
Effective modulus: 20 GPa
Diffusivity at test temperature: 300 nm^2/s
Activation energy: 0.9 eV
Critical void length: 1000 nm
Thermal energy: 0.04938 eV
Blech threshold: 0.9986 MA/cm^2
Blech threshold, converted: 4.222e-09 atomic units
Working current density: 1.498 MA/cm^2
Electromigration force: 0.749 ueV/nm
Back-stress force: 0.4993 ueV/nm
Net force: 0.2497 ueV/nm
Drift velocity: 5.461 nm/h
Lifetime from threshold law: 183.1 h
Simulated steady-drift exponent at 1.2 j_c: 6.001
Simulated steady-drift exponent at 1.5 j_c: 3.000
Simulated steady-drift exponent at 2.0 j_c: 2.000
Simulated steady-drift exponent at 3.0 j_c: 1.500
Slope dn/dln(j) at 1.5 j_c: -6
Stored length at threshold: 150 nm
Final void length at 0.8 j_c: 120 nm
Lifetime with stress build-up: 167.5 h
Exponent with stress build-up: 2.92
Lifetime with line shortening: 189.7 h
Exponent with line shortening: 3.11
Metal thickness: 200 nm
Dielectric thickness: 1000 nm
Dielectric thermal conductivity: 1 W/(m K)
Heating bound, intact line: 2.24 K
Lifetime with that heating: 169.2 h
Exponent with that heating: 3.13
Nucleation stress: 40 MPa
Nucleation time, simulated: 0.384 h
Nucleation time, square-root law: 0.384 h
Exponent if nucleation time is simply added: 2.998
Exponent if threshold is 10% lower: 2.5
Exponent if threshold is 10% higher: 3.75
Exponent fitted at 1.25, 1.5, 1.75 j_c: 3.28
Use temperature: 378 K
Threshold at use temperature: 1.514 MA/cm^2
Threshold-law lifetime at 1.1 j_c: 915.6 h
n = 3 extrapolation to 1.1 j_c: 464.4 h
Threshold-law lifetime at 3.0 j_c: 45.78 h
n = 3 extrapolation to 3.0 j_c: 22.89 h
all tests passed
```
